# Closure of Linear-Pinning Conduction Offsets Around Three Solids

## A case that can be seen through

Take three solids A, B and C. Solid $i$ has electron affinity $\chi_i$, the depth of its conduction edge below the vacuum level, and a charge neutrality level (CNL) at depth $\Phi_i$ below the same vacuum level. The CNL is the Fermi-level position at which the surface or interface states of the solid carry no net charge. Let $\Delta_{ij}$ be the conduction-edge energy in $j$ minus that in $i$, measured across their interface.

Suppose that no charge crosses the interfaces A|B and B|C. Vacuum levels then align, and
$$\Delta_{AB}=\chi_A-\chi_B,\qquad \Delta_{BC}=\chi_B-\chi_C .$$
Suppose that at C|A, by contrast, charge transfer is so effective that the two CNLs align. The conduction edge of $i$ lies $\Phi_i-\chi_i$ above its CNL, so
$$\Delta_{CA}=(\Phi_A-\chi_A)-(\Phi_C-\chi_C).$$
Adding the three offsets removes every affinity:
$$\Delta_{AB}+\Delta_{BC}+\Delta_{CA}=\Phi_A-\Phi_C .$$
The loop fails to close unless A and C have equal CNL depths. Had all three interfaces followed the first rule, or all three the second, the sum would have been zero. Each rule is consistent by itself; the error comes from mixing them. Linear pinning interpolates between the two rules, and the same thing happens there by degrees.

## Assumptions and the interface law

The algebra uses atomic units: the electron has charge $-1$, and a sheet of charge density $\sigma$ facing an opposite sheet produces a field $4\pi\sigma/\varepsilon$ between them. The assumptions are these.

1. Bands are flat outside the interface dipoles.
2. Each interface is neutral as a whole. Its charge consists of two opposite sheets a distance $\delta$ apart, in a layer of relative permittivity $\varepsilon$.
3. The interface states on side $i$ have a density $D_i$ per unit area and energy that is constant over the range that matters.
4. The states on the two sides of an interface share a local Fermi level, which may differ from one interface to another.
5. Films are thick enough for their two interfaces to act independently.

**Lemma 1 (linear pinning).** Under these assumptions
$$\Delta_{ij}=(\chi_i-\Phi_i)-(\chi_j-\Phi_j)+S_{ij}(\Phi_i-\Phi_j), \tag{1}$$
$$S_{ij}=\frac{1}{1+4\pi\delta D_{ij}/\varepsilon},\qquad D_{ij}=\frac{D_iD_j}{D_i+D_j}. \tag{2}$$

*Proof.* Put the energy zero at the vacuum level of $i$. Let $n$ electrons per unit area pass from $j$ to $i$. Side $j$ is left positive, so its electrostatic potential is higher and its electron energies are lower, by
$$V=\frac{4\pi\delta n}{\varepsilon}.$$
The CNLs now lie at $E_i=-\Phi_i$ and $E_j=-\Phi_j-V$. Their remaining mismatch is
$$u=E_j-E_i=\Phi_i-\Phi_j-V. \tag{3}$$

With local Fermi level $E_F$, the extra electrons on side $i$ number $D_i(E_F-E_i)$. This holds at any temperature for constant $D_i$: the charge is $D_i$ times the integral of the difference between two Fermi functions centred at $E_F$ and $E_i$, and the area between two shifted copies of a function falling from 1 to 0 equals the shift. Side $i$ has gained $n$ electrons and side $j$ has lost $n$, so
$$E_F-E_i=\frac{n}{D_i},\qquad E_F-E_j=-\frac{n}{D_j}.$$
Subtracting the second equation from the first gives
$$u=n\left(\frac1{D_i}+\frac1{D_j}\right)=\frac{n}{D_{ij}},$$
so $n=D_{ij}u$. Insertion in (3) yields
$$u\left(1+\frac{4\pi\delta D_{ij}}{\varepsilon}\right)=\Phi_i-\Phi_j,\qquad u=S_{ij}(\Phi_i-\Phi_j).$$
The conduction edges are at $-\chi_i$ and $-\chi_j-V$. Hence $\Delta_{ij}=\chi_i-\chi_j-V$, and (3) gives $V=(1-S_{ij})(\Phi_i-\Phi_j)$. Substituting this $V$ gives (1). $\square$

The value $S=1$ means no charge transfer, and $S\to0$ means CNL alignment. Since $D_{ij}=D_{ji}$, we have $S_{ij}=S_{ji}$ and therefore $\Delta_{ji}=-\Delta_{ij}$. Although each $D_i$ belongs to a single solid, the series combination $D_{ij}$ makes $S$ a property of the pair.

## The loop theorem

Define the closure error $\Sigma=\Delta_{AB}+\Delta_{BC}+\Delta_{CA}$.

**Theorem.** Let the offsets obey (1) with symmetric pinning factors. Then:

(a) The affinities cancel, and
$$\Sigma=S_{AB}(\Phi_A-\Phi_B)+S_{BC}(\Phi_B-\Phi_C)+S_{CA}(\Phi_C-\Phi_A). \tag{4}$$

(b) If the three pinning factors are equal, $\Sigma=0$.

(c) If they are not all equal, $\Sigma$ vanishes only when the CNL differences lie on one particular line through the origin of the plane with coordinates $x=\Phi_A-\Phi_B$ and $y=\Phi_B-\Phi_C$.

(d) With maxima and minima taken over the three pairs and the three solids,
$$|\Sigma|\le (S_{\max}-S_{\min})(\Phi_{\max}-\Phi_{\min}), \tag{5}$$
and this bound can be attained.

*Proof of (a).* Write $a_i=\chi_i-\Phi_i$. The terms of (1) without a pinning factor add up to
$$(a_A-a_B)+(a_B-a_C)+(a_C-a_A)=0.$$
The terms with a pinning factor are (4).

*Proof of (b).* A common $S$ can be taken outside the sum:
$$\Sigma=S\,[(\Phi_A-\Phi_B)+(\Phi_B-\Phi_C)+(\Phi_C-\Phi_A)]=0.$$

*Proof of (c).* Since $\Phi_C-\Phi_A=-(x+y)$, equation (4) becomes
$$\Sigma=(S_{AB}-S_{CA})\,x+(S_{BC}-S_{CA})\,y. \tag{6}$$
Both coefficients vanish only if all three factors are equal. Otherwise $\Sigma=0$ is one nontrivial linear equation in $x$ and $y$, whose solutions form a line through the origin.

*Proof of (d).* Let $d_{AB}=x$, $d_{BC}=y$ and $d_{CA}=-(x+y)$. These sum to zero, so a constant may be subtracted from every $S$ without changing $\Sigma$. Choose the midpoint $\bar S=(S_{\max}+S_{\min})/2$. Then
$$|\Sigma|=\left|\sum(S_{ij}-\bar S)d_{ij}\right|\le\frac{S_{\max}-S_{\min}}2\sum|d_{ij}|.$$
For three numbers on a line, the two adjacent gaps add up to the full range, and the distance between the outer two is the range again. Thus $\sum|d_{ij}|=2(\Phi_{\max}-\Phi_{\min})$, which proves (5). For attainment, give the pair with the outermost CNLs the factor $S_{\max}$ and the other two pairs $S_{\min}$. If the outer pair has difference $d$, the others add up to $-d$, and $\Sigma=(S_{\max}-S_{\min})d$. $\square$

**Remark on "generally".** Part (c) does not say that unequal factors always spoil closure. Three equal CNLs close the loop for any factors, and so does every other point on the line. A small change of one CNL will usually leave the line, however, so such closure is accidental. If closure is demanded throughout any open region of the $(x,y)$ plane, both coefficients in (6) must vanish and a common factor is necessary.

**Corollary 1 (equal state densities).** Let $\delta/\varepsilon$ be the same at all interfaces, with finite positive densities. The three factors in (2) are equal if and only if $D_A=D_B=D_C$.

*Proof.* Equal $S_{ij}$ means equal $1/D_{ij}=1/D_i+1/D_j$. Equating the values for AB and BC gives $1/D_A=1/D_C$; equating those for BC and CA gives $1/D_B=1/D_A$. The converse is immediate. $\square$

**Corollary 2 (the wider gap sets $S$).** A practical prescription assigns to each pair the pinning factor of its wider-gap member. If the gaps are ordered B > C > A, then $S_{AB}=S_{BC}=S_B$ and $S_{CA}=S_C$. In (4) the first two differences combine to $\Phi_A-\Phi_C$, so
$$\Sigma=(S_B-S_C)(\Phi_A-\Phi_C). \tag{7}$$
The CNL of the widest-gap solid has dropped out. The prescription closes if the two wider-gap solids have equal factors, or if A and C have equal CNL depths.

**Weak and strong pinning.** Put $K_{ij}=4\pi\delta D_{ij}/\varepsilon$, so that $S_{ij}=1/(1+K_{ij})$. For $K_{ij}\ll1$, $S_{ij}\simeq1-K_{ij}$. The constant 1 contributes nothing to the loop, and
$$\Sigma\simeq-\sum K_{ij}(\Phi_i-\Phi_j).$$
For $K_{ij}\gg1$, $S_{ij}\simeq1/K_{ij}$ and
$$\Sigma\simeq\sum\frac{\Phi_i-\Phi_j}{K_{ij}}.$$
Both expressions tend to zero in their limits. By (5), if all three factors lie within $\epsilon$ of 1, or all within $\epsilon$ of 0, then $|\Sigma|\le\epsilon(\Phi_{\max}-\Phi_{\min})$. An error comparable to the CNL range therefore needs a mixture of weak and strong interfaces, as in the opening case. For a range of 1 eV, factors spread between 0.9 and 1 still allow nearly 0.1 eV.

## What a nonzero sum means

Since $\Delta_{CA}=-\Delta_{AC}$, the definition of $\Sigma$ can be written
$$\Delta_{AB}+\Delta_{BC}=\Delta_{AC}+\Sigma. \tag{8}$$
The left side is the alignment of C with A when a film of B separates them; $\Delta_{AC}$ is their alignment in direct contact. As long as the film is flat, the closure error is therefore the shift caused by inserting B. Nothing requires it to vanish, because the two stacks contain different interface dipoles.

A closed ring of the three solids is a different arrangement. The conduction-edge energy must return to its starting value after one circuit. If the interface steps keep the values in (1), the continuous variation inside the solids must add up to $-\Sigma$. Bands in the ring then cannot all be flat, and an electron carried once round gains no net energy.

## A gate stack on Ga2O3

Let A be Ga2O3, B a wide-gap interlayer 2.0 nm thick, and C a high-k oxide. B and C are model oxides with round parameters. The state densities $D$ are in units of $10^{14}\,\mathrm{eV^{-1}cm^{-2}}$.

| Solid | $\chi$ (eV) | $\Phi$ (eV) | $D$ |
|---|---:|---:|---:|
| A | 4.0 | 4.6 | 2.0 |
| B | 2.6 | 5.6 | 0.5 |
| C | 2.8 | 5.0 | 1.5 |

The dipole length is 2.5 angstrom and the dipole layer has $\varepsilon=3.0$, both held fixed for all pairs. The series densities are
$$D_{AB}=\frac{2.0\times0.5}{2.5}=0.400,\quad D_{BC}=\frac{0.5\times1.5}{2.0}=0.375,\quad D_{CA}=\frac{1.5\times2.0}{3.5}=0.857.$$
In SI form $K_{ij}=e^2\delta D_{ij}/(\varepsilon_0\varepsilon)$, which here is $1.508\,D_{ij}$ in the stated units. Hence
$$S_{AB}=0.624,\qquad S_{BC}=0.639,\qquad S_{CA}=0.436.$$
The two interfaces containing B have similar factors because the low density of B limits both series combinations.

From (1), in eV,
$$\Delta_{AB}=-0.6+3.0-0.624=1.776,$$
$$\Delta_{BC}=-3.0+2.2+0.639(0.6)=-0.417,$$
$$\Delta_{CA}=-2.2+0.6+0.436(0.4)=-1.426.$$
A direct numerical solution of neutrality and Poisson's equation, with thermal occupation at 300 K, gives the same offsets; they are listed in the numerical output. Their sum is
$$\Sigma=-0.066\ \text{eV}=-0.0024\ \text{hartree}.$$
The high-k conduction edge lies 1.360 eV above that of Ga2O3 through the interlayer, and 1.426 eV above it in direct contact.

The first of these values belongs to a flat interlayer, which is not the equilibrium state. By Lemma 1 the local Fermi level lies 0.50 eV above the CNL of B at A|B, but only 0.29 eV above it at B|C. A bias of 0.21 V is needed to hold the two apart. If the four sets of interface states instead share one Fermi level and only the stack as a whole is neutral, the interlayer carries a field. The same sheet model, with permittivity 9.0 in the film, then gives an insertion shift of +0.13 eV at 2.0 nm, opposite in sign to $\Sigma$. The band edges rise by 0.14 eV across the film. Subtracting this leaves $-0.015$ eV rather than $\Sigma$, because each interface now carries a net charge and its step differs from (1). Only for a much thicker film do the steps return to (1); the rise across the film then tends to 0.21 eV.

The bound (5) is $(0.639-0.436)(5.6-4.6)=0.203$ eV. The actual error is about a third of this, because the two terms of (6) partly cancel:
$$0.188(-1.0)+0.203(0.6)=-0.066\ \text{eV}.$$
They cancel completely when $y=0.188/0.203=0.926$ eV, with $x=-1.0$ eV and the factors held fixed. This puts the CNL of C at $5.6-0.926=4.674$ eV. The loop then closes although its three pinning factors differ.

If all three densities are instead set to 1.0, every series density is 0.5 and the common factor is 0.570. The offsets become 1.830, $-0.458$ and $-1.372$ eV, which sum to zero. The individual offsets have changed by about 0.04 to 0.05 eV; closure does not mean that they are insensitive to pinning.

For the prescription of Corollary 2, take the empirical relation $S=1/[1+0.1(\varepsilon_\infty-1)^2]$, where $\varepsilon_\infty$ is the optical permittivity. Values of 3.0 for B and 4.0 for C give $S_B=0.714$ and $S_C=0.526$. With the assumed gap order, (7) yields $0.188(4.6-5.0)=-0.075$ eV. Its closeness to the previous result reflects the chosen parameters and is no evidence for either model.

## Where the theorem stops applying

**Energy-dependent state density.** Part (b) needs a linear law as well as a common response. Let all three solids have density $D[1+\alpha(E-E_i)]$ about their own CNLs. Write $p=E_F-E_i$ and $q=E_F-E_j$, so $u=p-q$. Integrating the density from the CNL to the Fermi level gives
$$n=D\left(p+\frac{\alpha p^2}{2}\right),\qquad -n=D\left(q+\frac{\alpha q^2}{2}\right).$$
Set $p=s+u/2$ and $q=s-u/2$. Adding the equations gives $2s+\alpha(s^2+u^2/4)=0$, hence $s\simeq-\alpha u^2/8$ for small $\alpha u$. Subtracting them and using $p^2-q^2=2us$ gives
$$n=\frac D2u(1+\alpha s)\simeq\frac D2\left(u-\frac{\alpha^2u^3}{8}\right).$$
Let $d=\Phi_i-\Phi_j$ and $K=2\pi\delta D/\varepsilon$, the value of $K_{ij}$ for equal densities. Equation (3) becomes $d=(1+K)u-K\alpha^2u^3/8$. Solving to third order, with $S=1/(1+K)$ and $SK=1-S$,
$$u\simeq Sd+bd^3,\qquad b=\frac{(1-S)S^3\alpha^2}{8}.$$
The linear terms cancel round the loop. The cubic terms leave
$$\Sigma\simeq b[x^3+y^3-(x+y)^3]=-3b\,xy(x+y). \tag{9}$$
For $\alpha=0.3\ \mathrm{eV^{-1}}$ and $S=0.570$, $b=9.0\times10^{-4}\ \mathrm{eV^{-2}}$. With $x=-1.0$ and $y=0.6$ eV, (9) gives $-0.0006$ eV; the full numerical solution gives $-0.00065$ eV. Identical state densities thus do not guarantee closure beyond the linear law, though the failure is small here. For the original unequal densities the same slope matters more: $\Sigma$ becomes $-0.058$ eV for $\alpha=+0.3$ and $-0.076$ eV for $\alpha=-0.3\ \mathrm{eV^{-1}}$.

**Fixed charge.** A sheet of $N$ elementary charges per unit area at B|C, with its countercharge at A|B, shifts the alignment by $eNt/(\varepsilon_0\varepsilon_B)$ in volts, where $t$ is the interlayer thickness. For $N=10^{12}\ \mathrm{cm^{-2}}$, $t=2.0$ nm and $\varepsilon_B=9.0$, the shift is 0.040 V in magnitude. This is 61% of $|\Sigma|$, and it grows with $t$ at fixed $N$, whereas $\Sigma$ does not. It is the unscreened value. If the interface states in the table share one Fermi level, most of the countercharge sits in the states at B|C itself. The shift at 2.0 nm is then only 0.002 to 0.005 eV, depending on where in the dipole layer the sheet lies, and it saturates with $t$.

**Applied field.** Suppose the field lowers electron energies by $w$ across each dipole layer on going from A towards C. Then $V=4\pi\delta n/\varepsilon+w$. Repeating Lemma 1 gives $u=S_{ij}(\Phi_i-\Phi_j-w)$, so $V$ rises by $S_{ij}w$ and the offset falls by $S_{ij}w$. Two interfaces are crossed through B, but one in direct contact. At equal $w$ the sum of interface steps $\Sigma$ changes by
$$-(S_{AB}+S_{BC}-S_{CA})w.$$
A field of 1.0 MV/cm in B becomes 3.0 MV/cm in the dipole layer by continuity of displacement. Across 2.5 angstrom this gives $w=0.075$ eV and a change of $-0.062$ eV in $\Sigma$. This assumes that every interface stays neutral and the displacement continues into A; if the field ends on the interface states next to A, the change is $-0.067$ eV. The same field also lowers the band edges by 0.20 eV across the 2.0 nm film itself, a drop that is absent in direct contact and adds to the change of alignment between C and A. The flat-band condition is therefore essential to a comparison with (8).

**Thin interlayers.** Interface states decay into B. In a two-band model with energy $E$ above the valence edge, $E(E-E_g)=P^2k^2$; matching the conduction mass $m$ gives $P^2=E_g/(2m)$. At depth $\eta$ below the conduction edge, $E=E_g-\eta$ and $k=i\kappa$, so
$$\kappa^2=2m\eta(1-\eta/E_g).$$
For $E_g=8.8$ eV, $m=0.4$ and $\eta=5.6-2.6=3.0$ eV, the density factor $e^{-2\kappa t}$ is $1.2\times10^{-8}$ at 2.0 nm. Direct overlap of the two interfaces is negligible in this estimate. It does not cover intermixing or defects.

**Comparison with real stacks.** An affinity near 4 eV is a rough typical value for Ga2O3. Its CNL depth is less certain, and the densities used here stand for intrinsic states at an intimate contact; they are far above the trap densities wanted in a good transistor. Fixed charge in a real oxide stack would break the neutrality assumption, and $10^{12}\ \mathrm{cm^{-2}}$ of it moves the alignment by 0.04 eV when interface states do not screen it, and by only a few meV at the state densities in the table. An increase of 0.2 eV in $\Phi_C$ changes $\Sigma$ by $(0.436-0.639)(0.2)=-0.041$ eV. The calculated $-0.066$ eV is thus an estimate of scale, and even its sign depends on the CNLs. To attribute a measured insertion shift to pair-dependent pinning, one would need to measure the band bending in every layer and allow both for it and for the change it causes in the interface steps, determine the fixed charge separately, and know the chemistry of the interfaces. Flat bands cannot simply be imposed by a gate here. At A|B the Fermi level lies 0.72 eV below the Ga2O3 conduction edge, whereas in n-type bulk with about $10^{17}\ \mathrm{cm^{-3}}$ electrons it lies about 0.1 eV below at 300 K. With state densities as high as those in the table, removing this difference would take a field of about 50 MV/cm in the interlayer, far beyond breakdown.

## Table of computed values

```
A = Ga2O3 (rough), B = wide-gap interlayer, C = high-k oxide
A: electron affinity 4.0 eV, CNL depth 4.6 eV
A: interface state density 2.0 x 1e14 /(eV cm2)
B: electron affinity 2.6 eV, CNL depth 5.6 eV
B: interface state density 0.5 x 1e14 /(eV cm2)
C: electron affinity 2.8 eV, CNL depth 5.0 eV
C: interface state density 1.5 x 1e14 /(eV cm2)
Dipole length: 2.5 angstrom
Dipole-layer relative permittivity: 3.0
Interlayer thickness: 2.0 nm
Interlayer relative permittivity: 9.0
A->B: pinning factor 0.6238 (dimensionless)
A->B: conduction offset 1.7762 eV
B->C: pinning factor 0.6388 (dimensionless)
B->C: conduction offset -0.4167 eV
C->A: pinning factor 0.4362 (dimensionless)
C->A: conduction offset -1.4255 eV
A to C through B: 1.3595 eV
A to C in direct contact: 1.4255 eV
Closure error: -0.0660 eV = -0.002426 hartree
Upper bound on its magnitude: 0.2026 eV
CNL depth of C giving accidental closure: 4.6741 eV
Equal state densities: 1.0 x 1e14 /(eV cm2)
Common pinning factor: 0.5701
Common S, A->B: offset 1.8299 eV
Common S, B->C: offset -0.4579 eV
Common S, C->A: offset -1.3719 eV
Common S, closure error magnitude: 0.000000 eV
Wider-gap rule, B: optical permittivity 3.0, S 0.7143
Wider-gap rule, C: optical permittivity 4.0, S 0.5263
Wider-gap rule, closure error: -0.0752 eV
Fixed charge: 1.0e+12 /cm2
Fixed-charge shift magnitude: 0.0402 eV
Applied interlayer field: 1.0 MV/cm
Drop imposed in each dipole layer: 0.0750 eV
Change of closure error by field: -0.0620 eV
Relative slope of state density: 0.3 /eV
Closure error, positive slope: -0.0580 eV
Closure error, negative slope: -0.0759 eV
Equal densities with slope, closure error: -0.000651 eV
CNL depth of C raised by: 0.2 eV
Resulting change of closure error: -0.0405 eV
Interlayer gap 8.8 eV, mass 0.4 electron masses
Evanescent density surviving the interlayer: 1.2e-08
```
